**Rolling-shutter band contrast and its zeros at whole flicker periods**

For a sinusoidal light of period $T$ and flicker depth $m$, an exposure $t_e$ gives the band contrast $C=m|\sin(\pi x)/(\pi x)|$ with $x=t_e/T$, where $C$ is the difference of the largest and smallest row signals divided by their sum. The program integrates the light over the exposure of each of 1080 rows and asserts that the contrast agrees with this law at 2, 5, 10, 15 and 20 ms. It finds the zeros from the integrated charge and asserts that those below $x=3.45$ lie at 1, 2 and 3. For a pulsed lamp it asserts that each of the first ten harmonics is multiplied by its own sinc factor, and that the bands vanish at $T$ and $2T$. Further assertions cover the slope of the signal with start time, the band spacing, the first-order laws for timing and frequency errors, a nonlinear pixel and the shot noise of row means. With $m=0.30$ and $T=10$ ms, the output shows a contrast of 19.1% at 5 ms, zero at 10 ms and 6.4% at 15 ms. An exposure of 10 ms leaves 4.7% on a 60 Hz grid, and up to 1.3% when unequal half-cycles add a 50 Hz component of depth 0.02. The effects of a second harmonic, of dark current, and of drift combined with whole-row rounding are computed and printed without an assertion of their own.

## Program and output

```python
"""
Rolling-shutter banding under periodic flicker.
Result under test: for a photoelectron rate
    R(t) = R0 * (1 + m*cos(2*pi*t/T + phase))
a row exposed for t_e has band contrast
    C = (Smax - Smin)/(Smax + Smin) = m*|sin(pi*x)/(pi*x)|,  x = t_e/T,
which is zero exactly at x = 1, 2, 3, ...; for any waveform of period T
the bands vanish at these exposures.
S: charge collected by a pixel (electrons), m: flicker depth, T: light period.
Times are in seconds inside the program. np.sinc(x) is sin(pi x)/(pi x).
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar

# Rough typical values: CMOS video sensor, lamps on a 50 Hz grid
mains = 50.0
T = 1 / (2 * mains)
depth = 0.30
phase = 0.7
R0 = 3.0e5
row_time = 15e-6
n_rows, n_cols = 1080, 1920
full_well = 1.0e4
row_starts = row_time * np.arange(n_rows)
nodes, weights = np.polynomial.legendre.leggauss(200)


def lamp(t, period=T):
    return R0 * (1 + depth * np.cos(2 * np.pi * t / period + phase))


def collect(rate, starts, exposure):
    """Charge from direct quadrature of the rate over each exposure window."""
    t = np.asarray(starts)[:, None] + exposure * (nodes + 1) / 2
    return exposure / 2 * (rate(t) @ weights)


def contrast(signal):
    return (signal.max() - signal.min()) / (signal.max() + signal.min())


print(f"Light period T = {T*1e3:.3f} ms, flicker depth m = {depth:.2f}")
print(f"Mean rate = {R0:.3g} electrons/s, full well = {full_well:.0f} electrons")
print(f"Rows = {n_rows}, columns = {n_cols}, row time = {row_time*1e6:.1f} us")
print(f"Readout time = {n_rows*row_time*1e3:.2f} ms")
assert n_rows * row_time > T

# Contrast and swing: row-by-row integration against the sinc law
swing = {}
for ms in (2, 5, 10, 15, 20):
    te = ms * 1e-3
    S = collect(lamp, row_starts, te)
    C = contrast(S)
    law = depth * abs(np.sinc(te / T))
    assert abs(C - law) < 1e-5
    assert S.max() < full_well
    swing[ms] = S.max() - S.min()
    print(f"t_e = {ms:2d} ms: mean {R0*te:.0f} e, swing {swing[ms]:.1f} e, "
          f"C rows {100*C:.3f} %, C law {100*law:.3f} %")
# whole periods add the same charge to all rows: swing depends on remainder
assert abs(swing[15] - swing[5]) < 1e-6 * swing[5]

# Band spacing from crossings of the mean level
S5 = collect(lamp, row_starts, 5e-3)
dev = S5 - R0 * 5e-3
i = np.where(dev[:-1] * dev[1:] < 0)[0]
cross = i + dev[i] / (dev[i] - dev[i + 1])
spacing = cross[2] - cross[0]
assert abs(spacing - T / row_time) < 0.01
print(f"Band spacing measured = {spacing:.2f} rows, T/t_row = {T/row_time:.2f} rows")

# Slope of S with start time equals light gained minus light lost
te, h = 3.7e-3, 1e-6
t0 = np.linspace(0, T, 23)
slope = (collect(lamp, t0 + h, te) - collect(lamp, t0 - h, te)) / (2 * h)
assert np.max(np.abs(slope - (lamp(t0 + te) - lamp(t0)))) < 1e-5 * R0


# Zeros and first side lobe, found from integrated charge only
def signed_contrast(x):
    """Window centred on a crest of the light against one on a trough."""
    crest = -phase * T / (2 * np.pi)
    s = collect(lamp, [crest - x * T / 2, crest + T / 2 - x * T / 2], x * T)
    return (s[0] - s[1]) / (s[0] + s[1])


xs = np.arange(0.05, 3.5, 0.1)
vals = np.array([signed_contrast(x) for x in xs])
zeros = [brentq(signed_contrast, xs[j], xs[j + 1])
         for j in range(len(xs) - 1) if vals[j] * vals[j + 1] < 0]
assert len(zeros) == 3 and np.allclose(zeros, [1, 2, 3], atol=1e-9)
print("Zeros of contrast for t_e/T below 3.45:", ", ".join(f"{z:.6f}" for z in zeros))
lobe = minimize_scalar(signed_contrast, bounds=(1, 2), method="bounded",
                       options={"xatol": 1e-9})
x_lobe = brentq(lambda x: np.tan(np.pi * x) - np.pi * x, 1.3, 1.49)
assert abs(lobe.x - x_lobe) < 1e-5
print(f"First side lobe: t_e = {lobe.x*T*1e3:.3f} ms, C = {-100*lobe.fun:.3f} %")
print(f"Signed contrast at 0.95 T = {100*signed_contrast(0.95):.3f} %, "
      f"at 1.05 T = {100*signed_contrast(1.05):.3f} %")


# Waveform with many harmonics: each is multiplied by its own sinc factor
def pulsed(t):
    a = 2 * np.pi * t / T
    return R0 * np.exp(np.cos(a) + 0.5 * np.sin(2 * a))


n_ph = 64
ph_starts = T * np.arange(n_ph) / n_ph
k = np.arange(11)
light = np.fft.fft(pulsed(ph_starts))[:11] / n_ph
for x in (0.37, 0.5, 1.6):
    rows = np.fft.fft(collect(pulsed, ph_starts, x * T))[:11] / n_ph / (x * T)
    expected = light * np.exp(1j * np.pi * k * x) * np.sinc(k * x)
    assert np.max(np.abs(rows - expected)) < 1e-9 * R0
    if x == 0.5:
        r1, r2 = 2 * np.abs(rows[1:3]) / rows[0].real
        l1, l2 = 2 * np.abs(light[1:3]) / light[0].real
        assert r2 < 1e-10 and r1 > 0.1
        print(f"Pulsed lamp, light harmonics 1, 2: {l1:.4f}, {l2:.4f} of mean")
        print(f"Pulsed lamp, row harmonics at T/2: {r1:.4f}, {r2:.4f} of mean")
for x in (1, 2):
    assert contrast(collect(pulsed, ph_starts, x * T)) < 1e-11
C_pulsed = contrast(collect(pulsed, ph_starts, 1.5 * T))
assert C_pulsed > 0.01
print(f"Pulsed lamp: C at 1.5 T = {100*C_pulsed:.2f} %, at T and 2 T below 1e-9 %")

# Cases where 10 ms is not a whole number of light periods
T60 = 1 / 120
C60 = contrast(collect(lambda t: lamp(t, T60), row_starts, T))
assert abs(C60 - depth * abs(np.sinc(T / T60))) < 1e-5
print(f"60 Hz grid, t_e = 10 ms: t_e/T = {T/T60:.3f}, C = {100*C60:.3f} %")
half_depth = 0.02
long_starts = np.linspace(0, 2 * T, 4001)


def uneven(t):
    return lamp(t) + R0 * half_depth * np.cos(np.pi * t / T)


C_uneven = contrast(collect(uneven, long_starts, T))
assert abs(C_uneven - half_depth * np.sinc(0.5)) < 1e-6
assert contrast(collect(uneven, long_starts, 2 * T)) < 1e-11
print(f"Unequal half-cycles (50 Hz part {half_depth:.2f}): "
      f"C at 10 ms = {100*C_uneven:.3f} %, at 20 ms below 1e-9 %")

# Errors near the zero
rows_exposed = round(T / row_time)
te_q = rows_exposed * row_time
C_q = contrast(collect(lamp, row_starts, te_q))
assert abs(C_q / (depth * abs(te_q - T) / te_q) - 1) < 1e-3
print(f"Whole-row exposure: {rows_exposed} rows = {te_q*1e3:.3f} ms, C = {100*C_q:.4f} %")
drift = 0.05
T_d = 1 / (2 * (mains + drift))
for N in (1, 2):
    C_d = contrast(collect(lambda t: lamp(t, T_d), row_starts, N * T))
    # first-order law: relative error is of order drift/mains
    assert abs(C_d / (depth * drift / mains) - 1) < 5e-3
    print(f"Mains drift {drift:.2f} Hz, t_e = {N*T*1e3:.0f} ms: C = {100*C_d:.4f} %")
C_both = contrast(collect(lambda t: lamp(t, T_d), row_starts, te_q))
print(f"Drift and whole-row rounding together: C = {100*C_both:.4f} %")
edge = 1e-6
C_e = contrast(collect(lamp, row_starts, T + edge))
assert abs(C_e / (depth * edge / T) - 1) < 1e-3
print(f"Shutter-edge mismatch {edge*1e6:.1f} us: C = {100*C_e:.4f} %")

# Second harmonic in the lamp, short exposure
m2 = 0.06


def two_harmonics(t):
    return lamp(t) + R0 * m2 * np.cos(2 * (2 * np.pi * t / T + phase))


C_1 = contrast(collect(lamp, row_starts, 2e-3))
C_2 = contrast(collect(two_harmonics, row_starts, 2e-3))
print(f"Second harmonic {m2:.2f}: C at 2 ms goes from {100*C_1:.2f} to {100*C_2:.2f} %")

# Pixel whose conversion falls with stored charge: dQ/dt = R(t)*(1 - a*Q/full_well)
a = 0.10


def charge_nonlinear(exposure, steps=400):
    q, t, dt = np.zeros(n_rows), row_starts.copy(), exposure / steps
    f = lambda t, q: lamp(t) * (1 - a * q / full_well)
    for _ in range(steps):
        k1 = f(t, q)
        k2 = f(t + dt / 2, q + dt * k1 / 2)
        k3 = f(t + dt / 2, q + dt * k2 / 2)
        k4 = f(t + dt, q + dt * k3)
        q = q + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        t = t + dt
    return q


Q5 = charge_nonlinear(5e-3)
assert np.allclose(Q5, full_well / a * (1 - np.exp(-a * S5 / full_well)), rtol=1e-8)
assert contrast(charge_nonlinear(T)) < 1e-8
print(f"Nonlinear pixel (a = {a:.2f}): C at 5 ms goes from {100*contrast(S5):.3f} "
      f"to {100*contrast(Q5):.3f} %, at 10 ms below 1e-6 %")

# Dark current of a warm sensor: rough 20 e/s at 25 C, doubling every 7 K
dark = 20 * 2 ** ((60 - 25) / 7)
C_dark = contrast(collect(lambda t: lamp(t) + dark, row_starts, 5e-3))
print(f"Dark current at 60 C = {dark:.0f} e/s, {dark*T:.1f} e in 10 ms; "
      f"C at 5 ms = {100*C_dark:.3f} %")

# Shot noise, checked by counting random photoelectrons
rng = np.random.default_rng(1)
frame = rng.poisson(collect(lamp, row_starts, T)[:, None], size=(n_rows, n_cols))
row_means = frame.mean(axis=1)
noise_row = 1 / np.sqrt(R0 * T * n_cols)
simulated = row_means.std() / row_means.mean()
# a standard deviation from 1080 rows is itself uncertain by about 2 %
assert abs(simulated / noise_row - 1) < 0.10
print(f"Shot noise at 10 ms: pixel {100/np.sqrt(R0*T):.2f} %, "
      f"row mean {100*noise_row:.4f} % (simulated {100*simulated:.4f} %)")
print("OK")
```

Running it gives:

```
Light period T = 10.000 ms, flicker depth m = 0.30
Mean rate = 3e+05 electrons/s, full well = 10000 electrons
Rows = 1080, columns = 1920, row time = 15.0 us
Readout time = 16.20 ms
t_e =  2 ms: mean 600 e, swing 336.8 e, C rows 28.065 %, C law 28.065 %
t_e =  5 ms: mean 1500 e, swing 573.0 e, C rows 19.099 %, C law 19.099 %
t_e = 10 ms: mean 3000 e, swing 0.0 e, C rows 0.000 %, C law 0.000 %
t_e = 15 ms: mean 4500 e, swing 573.0 e, C rows 6.366 %, C law 6.366 %
t_e = 20 ms: mean 6000 e, swing 0.0 e, C rows 0.000 %, C law 0.000 %
Band spacing measured = 666.67 rows, T/t_row = 666.67 rows
Zeros of contrast for t_e/T below 3.45: 1.000000, 2.000000, 3.000000
First side lobe: t_e = 14.303 ms, C = 6.517 %
Signed contrast at 0.95 T = 1.572 %, at 1.05 T = -1.423 %
Pulsed lamp, light harmonics 1, 2: 0.9158, 0.5268 of mean
Pulsed lamp, row harmonics at T/2: 0.5830, 0.0000 of mean
Pulsed lamp: C at 1.5 T = 18.76 %, at T and 2 T below 1e-9 %
60 Hz grid, t_e = 10 ms: t_e/T = 1.200, C = 4.677 %
Unequal half-cycles (50 Hz part 0.02): C at 10 ms = 1.273 %, at 20 ms below 1e-9 %
Whole-row exposure: 667 rows = 10.005 ms, C = 0.0150 %
Mains drift 0.05 Hz, t_e = 10 ms: C = 0.0300 %
Mains drift 0.05 Hz, t_e = 20 ms: C = 0.0300 %
Drift and whole-row rounding together: C = 0.0449 %
Shutter-edge mismatch 1.0 us: C = 0.0030 %
Second harmonic 0.06: C at 2 ms goes from 28.06 to 26.85 %
Nonlinear pixel (a = 0.10): C at 5 ms goes from 19.099 to 18.961 %, at 10 ms below 1e-6 %
Dark current at 60 C = 640 e/s, 6.4 e in 10 ms; C at 5 ms = 19.058 %
Shot noise at 10 ms: pixel 1.83 %, row mean 0.0417 % (simulated 0.0408 %)
OK
```
